**Cooling of gas sealed in an air gap**

For a fixed number of ideal-gas molecules in a rigid gap, the program tests P_cold = P_seal × T_cold/T_seal, where P is absolute pressure and T is temperature. A simulation in which molecules strike only the walls is asserted to agree with this law within 1%; it gives 0.4459 Torr, against 0.4458 Torr from the formula, for gas sealed at 1 Torr and 673 K and cooled to 300 K. Further assertions compare the formulas for gas feed, adsorption, cap deflection, leakage, permittivity and tunnelling with direct integrals, sums, differential equations or fuller relations. The output shows about 72 trapped molecules in the example gap, with a 12% random spread between gaps. In the model with rough parameters, adsorption lowers the cold pressure to 0.236 Torr, while without adsorption, release of about 8% of a wall monolayer would raise it to one atmosphere if the released molecules all stay in the gas. The program also asserts that the cold pressure stays below 1% of atmospheric when thermal contraction, cool feed gas or adsorption is included separately.

## Program and output

```python
"""Pressure of gas sealed in a rigid interconnect air gap.

Result under test: P_cold = P_seal * T_cold / T_seal at fixed molecule
number and volume. P is absolute pressure and T is temperature.
The gap is a rectangular box. The program also sizes adsorption, leakage,
outgassing, wall motion, permittivity and tunnelling for the same gap.
SI units are used internally unless a name states another unit.
Material parameters are rough typical values, not fitted results.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp

kB = const.k
torr = const.torr
nm = 1e-9
T_seal, T_cold, T_use = 673.0, 300.0, 378.0
P_seal = 1.0 * torr
P_out = const.atm
box = np.array([50.0, 100.0, 1000.0]) * nm
width, height, length = box
volume = np.prod(box)
area = 2 * (width*height + width*length + height*length)
mass = 28.0 * const.u
density = P_seal / (kB*T_seal)
number = density * volume
P_cold = P_seal * T_cold / T_seal
P_use = P_seal * T_use / T_seal


def impact_pressure(T_wall, T_start, seed):
    """Pressure from wall impulses; molecules never hit one another."""
    rng = np.random.default_rng(seed)
    count = 20000
    rows = np.arange(count)
    pos = rng.random((count, 3)) * box
    vel = rng.normal(size=(count, 3)) * np.sqrt(kB*T_start/mass)
    sigma = np.sqrt(kB*T_wall/mass)
    impulse = elapsed = 0.0
    for bounce in range(250):
        times = (np.where(vel > 0, box, 0.0) - pos) / vel
        axis = np.argmin(times, axis=1)
        dt = times[rows, axis]
        pos += vel * dt[:, None]
        v_in = vel[rows, axis].copy()
        pos[rows, axis] = np.where(v_in > 0, box[axis], 0.0)
        vel = rng.normal(size=(count, 3)) * sigma
        v_out = rng.rayleigh(sigma, count)
        vel[rows, axis] = -np.sign(v_in) * v_out
        if bounce >= 50:
            impulse += mass * np.sum(np.abs(v_in) + v_out)
            elapsed += np.sum(dt)
    return number * impulse / (elapsed*area)


P_hot_sim = impact_pressure(T_seal, T_seal, 11)
P_cold_sim = impact_pressure(T_cold, T_seal, 29)
assert abs(P_hot_sim/P_seal - 1) < 0.01
assert abs(P_cold_sim/P_cold - 1) < 0.01

# Random occupation of equal cells tests the spread of trapped number.
rng = np.random.default_rng(41)
cells = 4000
places = rng.integers(0, cells, int(round(cells*number)))
occupancy = np.bincount(places, minlength=cells)
spread = 1 / np.sqrt(number)
assert abs(occupancy.std()/occupancy.mean()/spread - 1) < 0.06

# Relative speed fixes the factor sqrt(2) in the mean free path.
v1 = rng.normal(size=(400000, 3))
v2 = rng.normal(size=(400000, 3))
speed_ratio = (np.linalg.norm(v1-v2, axis=1).mean()
               / np.linalg.norm(v1, axis=1).mean())
assert abs(speed_ratio/np.sqrt(2) - 1) < 0.005
diameter = 0.37 * nm
free_path = 1 / (np.sqrt(2)*np.pi*diameter**2*density)

# Cool feed gas entering a hot gap: equality of one-way molecular fluxes.
T_feed = 300.0
P_feed_gap = P_seal * np.sqrt(T_seal/T_feed)


def one_way_flux(pressure, temperature):
    sigma = np.sqrt(kB*temperature/mass)
    integral = quad(lambda z: z*np.exp(-z*z/2)/np.sqrt(2*np.pi), 0, 10)[0]
    return pressure/(kB*temperature) * sigma * integral


assert np.isclose(one_way_flux(P_seal, T_feed),
                  one_way_flux(P_feed_gap, T_seal), rtol=1e-7)
P_feed_cold = P_feed_gap * T_cold/T_seal

# Adsorption in an attractive layer at every wall; corners add energies.
layer = 0.30 * nm
bind_eV = 0.10


def effective_volume(sides, temperature):
    boost = np.exp(bind_eV*const.e/(kB*temperature)) - 1
    return np.prod(np.asarray(sides) + 2*layer*boost)


test_box = np.array([6.0, 9.0, 12.0]) * nm
step = 0.1 * nm
contacts = []
for side in test_box:
    points = (np.arange(int(round(side/step))) + 0.5)*step
    contacts.append(((points < layer) | (points > side-layer)).astype(int))
touch = (contacts[0][:, None, None] + contacts[1][None, :, None]
         + contacts[2][None, None, :])
for temperature in (T_seal, T_cold):
    direct = np.exp(touch*bind_eV*const.e/(kB*temperature)).sum()*step**3
    assert np.isclose(direct, effective_volume(test_box, temperature),
                      rtol=1e-8)
veff_hot = effective_volume(box, T_seal)
veff_cold = effective_volume(box, T_cold)
P_adsorb = P_cold * veff_hot/veff_cold

# Cap strip clamped at both edges, with bending and shear.
cap = 100 * nm
young, poisson = 70e9, 0.17
bend = young*cap**3/(12*(1-poisson**2))
shear = (5/6)*young/(2*(1+poisson))*cap
load = P_out - P_cold
shear_ratio = bend/(shear*width**2)


def strip(x, y):
    return np.vstack((y[1]+shear_ratio*y[3], -y[2], y[3], -np.ones_like(x)))


def clamped(left, right):
    return np.array([left[0], left[1], right[0], right[1]])


mesh = np.linspace(0, 1, 31)
beam = solve_bvp(strip, clamped, mesh, np.zeros((4, mesh.size)), tol=1e-7)
assert beam.success
mid = (np.arange(2000)+0.5)/2000
mean_direct = beam.sol(mid)[0].mean()*load*width**4/bend
mean_bow = load*width**4/(720*bend) + load*width**2/(12*shear)
assert np.isclose(mean_direct, mean_bow, rtol=1e-4)

# Uniform thermal contraction of solid and gap raises pressure slightly.
expansion = 3e-6
contracted = (1-expansion*(T_seal-T_cold))**3
thermal_rise = 1/contracted - 1

# The slowest decay rate of diffusion through a cap tests the quasi-steady
# leakage rate. The ten-year estimate also needs little gas stored in the
# cap, which here means a solubility well below 1e-3.
solubility = 0.01
nodes = 80
dx = 1/nodes
matrix = np.zeros((nodes, nodes))
matrix[0, 0], matrix[0, 1] = -solubility/dx, 1/dx
for i in range(1, nodes):
    matrix[i, i] = -2/dx**2
    matrix[i, i-1] = (solubility if i == 1 else 1)/dx**2
    if i+1 < nodes:
        matrix[i, i+1] = 1/dx**2
slow_rate = np.min(-np.linalg.eigvals(matrix).real)
assert abs(slow_rate/solubility - 1) < 0.01
ten_years = 10*const.year
tau_leak = ten_years/np.log((P_out-P_cold)/(P_out-2*P_cold))
leak_limit = cap*height/tau_leak
leak = solve_ivp(lambda x, p: (P_out/P_cold-p)*ten_years/tau_leak,
                 (0, 1), [1.0], rtol=1e-9, atol=1e-11)
assert np.isclose(leak.y[0, -1], 2, rtol=1e-6)

# Surface inventory, counted as molecules per wall area.
site_density = 5/nm**2
layer_number = site_density*area
double_cover = number/layer_number
atm_number = P_out*volume/(kB*T_cold)
atm_cover = (atm_number-number)/layer_number

# Dilute permittivity is compared with the full local-field relation.
alpha_A3 = 1.7


def kappa_excess(n):
    return 4*np.pi*n*1e-30*alpha_A3


for n in (density, P_out/(kB*T_cold)):
    x = 4*np.pi*n*1e-30*alpha_A3/3
    full_excess = (1+2*x)/(1-x)-1
    assert np.isclose(full_excess, kappa_excess(n), rtol=1e-3)
k_low = kappa_excess(density)
k_air = kappa_excess(P_out/(kB*T_cold))

# Tunnelling exponent through a vacuum barrier tilted by the voltage.
voltage, work_eV = 1.0, 4.5
scale = np.sqrt(2*const.m_e*const.e)/const.hbar
exponent = (4*scale*width/(3*voltage)
            * (work_eV**1.5-(work_eV-voltage)**1.5))
direct_exp = 2*scale*width*quad(
    lambda z: np.sqrt(work_eV-voltage*z), 0, 1)[0]
assert np.isclose(exponent, direct_exp, rtol=1e-9)

# Low cold pressure is checked for contraction, cool feed and adsorption,
# each taken alone.
assert max(P_cold/contracted, P_feed_cold, P_adsorb) < 0.01*P_out


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Sealing pressure", P_seal/torr, "Torr")
show("Sealing temperature", T_seal, "K")
show("Cold temperature", T_cold, "K")
show("Temperature ratio cold/seal", T_cold/T_seal)
show("Ideal cold pressure", P_cold/torr, "Torr")
show("Ideal cold pressure, converted", P_cold, "Pa")
show("Use temperature", T_use, "K")
show("Ideal pressure in use", P_use/torr, "Torr")
show("Outside pressure", P_out/torr, "Torr")
show("Outside/inside pressure ratio", P_out/P_cold)
show("Seal pressure needed for 1 atm cold", P_out*T_seal/T_cold/torr, "Torr")
show("Wall-impact pressure, hot", P_hot_sim/torr, "Torr")
show("Wall-impact pressure, cold", P_cold_sim/torr, "Torr")
show("Gap width", width/nm, "nm")
show("Gap height", height/nm, "nm")
show("Gap length", length/nm, "nm")
show("Trapped density", density*nm**3, "nm^-3")
show("Mean trapped molecule number", number)
show("Relative spread of number", 100*spread, "%", 3)
show("Molecular diameter, rough", diameter/nm, "nm", 2)
show("Mean free path", free_path/nm, "nm", 3)
show("Feed-gas temperature, limiting case", T_feed, "K")
show("Gap pressure at sealing, cool feed", P_feed_gap/torr, "Torr")
show("Cold pressure, cool feed", P_feed_cold/torr, "Torr")
show("Adsorption energy, rough", bind_eV, "eV", 2)
show("Adsorption layer width, rough", layer/nm, "nm", 2)
show("Effective/geometric volume, hot", veff_hot/volume)
show("Effective/geometric volume, cold", veff_cold/volume)
show("Cold pressure with adsorption", P_adsorb/torr, "Torr", 3)
show("Cap thickness", cap/nm, "nm")
show("Cap Young modulus, rough", young/1e9, "GPa", 2)
show("Cap Poisson ratio, rough", poisson, "", 2)
show("Pressure difference on cap", load/torr, "Torr")
show("Mean cap deflection, rigid clamps", mean_bow/nm, "nm", 3)
show("Cap volume loss, rigid clamps", 100*mean_bow/height, "%", 3)
show("Linear expansion, rough", expansion, "K^-1", 2)
show("Pressure rise from contraction", 100*thermal_rise, "%", 3)
show("Leak time constant for doubling in 10 years",
     tau_leak/const.year, "years", 3)
show("Diffusivity times solubility for this leak, quasi-steady",
     leak_limit*1e4, "cm2/s", 3)
show("Surface sites, rough", site_density*nm**2, "nm^-2", 2)
show("Molecules in one wall monolayer", layer_number, "", 3)
show("Monolayer fraction that doubles pressure", double_cover, "", 3)
show("Molecules for 1 atm cold", atm_number, "", 3)
show("Monolayer fraction that gives 1 atm", atm_cover, "", 3)
show("Polarizability, rough", alpha_A3, "angstrom^3", 2)
show("Relative permittivity minus 1, trapped gas", k_low, "", 3)
show("Relative permittivity minus 1, 1 atm", k_air, "", 3)
show("Applied voltage", voltage, "V")
show("Electric field", voltage/width/1e8, "MV/cm")
show("Metal work function, rough", work_eV, "eV", 2)
show("Tunnelling exponent", exponent, "", 4)
print("PASS")
```

Printed output:

```
Sealing pressure: 1 Torr
Sealing temperature: 673 K
Cold temperature: 300 K
Temperature ratio cold/seal: 0.4458
Ideal cold pressure: 0.4458 Torr
Ideal cold pressure, converted: 59.43 Pa
Use temperature: 378 K
Ideal pressure in use: 0.5617 Torr
Outside pressure: 760 Torr
Outside/inside pressure ratio: 1705
Seal pressure needed for 1 atm cold: 1705 Torr
Wall-impact pressure, hot: 1 Torr
Wall-impact pressure, cold: 0.4459 Torr
Gap width: 50 nm
Gap height: 100 nm
Gap length: 1000 nm
Trapped density: 1.435e-05 nm^-3
Mean trapped molecule number: 71.74
Relative spread of number: 11.8 %
Molecular diameter, rough: 0.37 nm
Mean free path: 1.15e+05 nm
Feed-gas temperature, limiting case: 300 K
Gap pressure at sealing, cool feed: 1.498 Torr
Cold pressure, cool feed: 0.6677 Torr
Adsorption energy, rough: 0.1 eV
Adsorption layer width, rough: 0.3 nm
Effective/geometric volume, hot: 1.087
Effective/geometric volume, cold: 2.058
Cold pressure with adsorption: 0.236 Torr
Cap thickness: 100 nm
Cap Young modulus, rough: 70 GPa
Cap Poisson ratio, rough: 0.17
Pressure difference on cap: 759.6 Torr
Mean cap deflection, rigid clamps: 8.61e-06 nm
Cap volume loss, rigid clamps: 8.61e-06 %
Linear expansion, rough: 3e-06 K^-1
Pressure rise from contraction: 0.336 %
Leak time constant for doubling in 10 years: 1.7e+04 years
Diffusivity times solubility for this leak, quasi-steady: 1.86e-22 cm2/s
Surface sites, rough: 5 nm^-2
Molecules in one wall monolayer: 1.55e+06
Monolayer fraction that doubles pressure: 4.63e-05
Molecules for 1 atm cold: 1.22e+05
Monolayer fraction that gives 1 atm: 0.0789
Polarizability, rough: 1.7 angstrom^3
Relative permittivity minus 1, trapped gas: 3.07e-07
Relative permittivity minus 1, 1 atm: 0.000523
Applied voltage: 1 V
Electric field: 0.2 MV/cm
Metal work function, rough: 4.5 eV
Tunnelling exponent: 1024
PASS
```
